# Corner Formation and Roughness Loss in Isotropic Atomic Layer Etching

## Dimensional argument

Let a solid fill the region below $z=h(x)=A\cos kx$, uniform along $y$, and let etching move its surface inward by a depth $d$ along the local normal. The problem contains three lengths, $A$, $1/k$ and $d$, and no rate or time. The peak-to-valley height $P$ must therefore have the form

$$kP=F(a,kd),\qquad a=Ak ,$$

where $a$ is the largest initial slope. Near a peak, $h\simeq A-\tfrac12Ak^2x^2$, and the shape of this cap is set by one length, its radius of curvature

$$R=\frac{1}{Ak^2}.$$

A circular cap of radius $R$ shrinks to a point when its boundary has moved inward by $R$. This suggests that something singular happens at $d=R$. It remains to show that no other part of the surface becomes singular earlier, and to find $F$.

The result is that $P=2A$ for $d\le R$, and that $P$ falls strictly for $d>R$. After onset the singular peaks are corners of finite angle, not cusps. The word "roughness" here means $P$; the rms roughness behaves differently and is treated below.

## Etching as erosion

An ideal cycle removes all material within a distance $g$ of the surface, whatever its orientation or curvature. A point $(x,z)$ survives a removal of depth $d$ if a disc of radius $d$ centred on it fits inside the solid. The top of the disc at horizontal offset $u$ must then satisfy $z+\sqrt{d^2-u^2}\le h(x+u)$, so the new surface is

$$H(x,d)=\min_{|u|\le d}\left[h(x+u)-\sqrt{d^2-u^2}\right]. \tag{1}$$

A disc of radius $d_1+d_2$ is the union of discs of radius $d_2$ centred on all points of a disc of radius $d_1$. Successive erosions therefore add, and $N$ cycles equal one erosion with $d=Ng$.

The minimum in (1) is not at $|u|=d$, because there the bracket falls with infinite slope towards the interior. It is thus stationary. With $s=x+u$ and $p=h'(s)$,

$$p+\frac{u}{\sqrt{d^2-u^2}}=0 .$$

Hence $u$ has the sign of $-p$, and squaring gives $u^2(1+p^2)=p^2d^2$:

$$u=-\frac{pd}{\sqrt{1+p^2}},\qquad \sqrt{d^2-u^2}=\frac{d}{\sqrt{1+p^2}} .$$

Since $x=s-u$, the surface point reached from $s$ is

$$X=s+\frac{d\,p}{\sqrt{1+p^2}},\qquad Z=h(s)-\frac{d}{\sqrt{1+p^2}}. \tag{2}$$

This is a straight ray along the inward normal. Because the bracket in (1) is stationary in $u$, its derivatives at a unique minimum come from the explicit $x$ and $d$ alone:

$$H_x=h'(s),\qquad H_d=-\frac{d}{\sqrt{d^2-u^2}}=-\sqrt{1+p^2}. \tag{3}$$

Each ray carries its initial slope, and a sloping surface recedes faster than a flat one when measured vertically.

## Where the rays first meet

The derivative of $p/\sqrt{1+p^2}$ with respect to $p$ is $(1+p^2)^{-3/2}$, so

$$\frac{dX}{ds}=1+\frac{d\,h''(s)}{(1+p^2)^{3/2}} .$$

Put $\theta=ks$, so that $p=-a\sin\theta$ and $h''=-Ak^2\cos\theta$. Neighbouring rays meet where $dX/ds=0$, which requires $\cos\theta>0$ and

$$d=\frac{(1+a^2\sin^2\theta)^{3/2}}{Ak^2\cos\theta}\ \ge\ R .$$

The numerator is at least 1 and the cosine at most 1, with equality at the peak $\theta=0$. Rays therefore first meet at the peak, at $d=R$. Before that, $X(s)$ is strictly increasing, each $x$ is reached by one ray, and the surface is smooth.

The curvature follows from $H_{xx}=h''(s)/(dX/ds)$. At the peak this is $-(1/R)/(1-d/R)=-1/(R-d)$, and at the valley it is $+1/(R+d)$. Peaks sharpen while valleys broaden.

## Height of peak and valley

For $0\le x\le\pi/k$, any $s$ outside this interval can be brought into it by reflections about peaks and valleys. These leave $h(s)$ unchanged and do not increase $|s-x|$. Since $-\sqrt{d^2-u^2}$ grows with $|u|$, a minimising $s$ can be taken in the same half period, where $h'\le0$. By (3), $H$ does not rise from $x=0$ to $x=\pi/k$, so these points remain the peak and the valley.

At the valley, $h\ge-A$ and $-\sqrt{d^2-u^2}\ge-d$. Both bounds are attained at $u=0$, so

$$z_v=-A-d\quad\text{for every }d .$$

On the peak axis, setting $X=0$ in (2) gives either $\theta=0$ or, for $0<\theta<\pi$,

$$kd=\frac{\theta\sqrt{1+a^2\sin^2\theta}}{a\sin\theta}
=\theta\sqrt{1+\frac{1}{a^2\sin^2\theta}} . \tag{4}$$

Squared, this is $(kd)^2=\theta^2+(\theta/\sin\theta)^2/a^2$. The ratio $\theta/\sin\theta$ has derivative $(\sin\theta-\theta\cos\theta)/\sin^2\theta$. The numerator vanishes at zero and has derivative $\theta\sin\theta>0$, so the ratio increases. The right side of (4) consequently rises from $1/a=kR$ to infinity.

For $d\le R$ there is thus no solution besides $\theta=0$. The peak is at $z_p=A-d$, and

$$P=(A-d)-(-A-d)=2A .$$

For $d>R$, (4) has one solution. The point $\theta=0$ is no longer a minimum, since the second derivative of the bracket in (1) is there $-Ak^2+1/d<0$. The surface at the axis comes instead from $\theta$ and its mirror image $-\theta$, with

$$kz_p=a\cos\theta-\frac{kd}{\sqrt{1+a^2\sin^2\theta}}
=a\cos\theta-\frac{\theta}{a\sin\theta}.$$

Subtracting $kz_v=-a-kd$ and using (4) gives

$$kP=a(1+\cos\theta)+\frac{\theta}{a\sin\theta}\left(\sqrt{1+a^2\sin^2\theta}-1\right).$$

The bracket equals $a^2\sin^2\theta/(1+\sqrt{1+a^2\sin^2\theta})$, so

$$\boxed{kP=a(1+\cos\theta)+\frac{a\,\theta\sin\theta}{1+\sqrt{1+a^2\sin^2\theta}}}\tag{5}$$

This form avoids the subtraction of nearly equal numbers at small slope. Both minima have the same $H_d$, so (3) gives the peak velocity, while the valley has $dz_v/dd=-1$:

$$\frac{dP}{dd}=1-\sqrt{1+a^2\sin^2\theta}<0\qquad(d>R). \tag{6}$$

The two sides of the peak meet with slopes $\pm a\sin\theta$, so the interior angle is $180^\circ-2\arctan(a\sin\theta)$. The corner is sharpest at $\theta=\pi/2$, where its side slope is $a$ and $kd=(\pi/2)\sqrt{1+1/a^2}$. Afterwards it becomes blunter. If the rays are drawn beyond their meeting point, they trace folded branches that lie outside the surviving solid; the minimum in (1) discards them.

## Limits

**At onset.** With $kd=1/a$, (2) gives

$$kX=\theta-\frac{\sin\theta}{\sqrt{1+a^2\sin^2\theta}}
\simeq\theta-\left(\theta-\frac{\theta^3}{6}\right)\left(1-\frac{a^2\theta^2}{2}\right)
\simeq\frac{1+3a^2}{6}\,\theta^3 .$$

The slope is $-a\theta$ to leading order. Integrating $k\,dZ=-a\theta\,k\,dX$ gives a drop $\Delta$ below the peak of

$$k\Delta\simeq\frac{a(1+3a^2)}{8}\theta^4
=\frac{a(1+3a^2)}{8}\left(\frac{6k|x|}{1+3a^2}\right)^{4/3}.$$

At $d=R$ the slope is still continuous, but the curvature is infinite. The exponent measured from (1) for the example below is 1.333.

**Just after onset.** Using $(\theta/\sin\theta)^2\simeq1+\theta^2/3$ in (4),

$$kd\simeq\frac1a+\frac{1+3a^2}{6a}\theta^2,\qquad
\theta^2\simeq\frac{6ak(d-R)}{1+3a^2}.$$

Equation (6) becomes $dP/dd\simeq-a^2\theta^2/2$, and integration from $R$ gives

$$2A-P\simeq\frac{3a^3k(d-R)^2}{2(1+3a^2)} .$$

The side slope of the corner grows as the square root of $d-R$, but the height loss starts quadratically. A visible ridge therefore precedes a useful reduction of $P$.

**Late etching.** Put $\theta=\pi-\varepsilon$. To first relative order in $\varepsilon$, (4) is $kd\simeq(\pi-\varepsilon)/(a\varepsilon)$, so $\varepsilon\simeq\pi/(1+akd)$. Equation (5) gives $kP\simeq a\varepsilon^2/2+(\pi-\varepsilon)a\varepsilon/2=\pi a\varepsilon/2$. With $akd=d/R$ and wavelength $\lambda=2\pi/k$,

$$P\simeq\frac{\pi^2}{2k^2(d+R)}=\frac{\lambda^2}{8(d+R)}\ \longrightarrow\ \frac{\lambda^2}{8d}. \tag{7}$$

This requires $d\gg R$ and $kd\gg1$. The final form no longer depends on $A$: it is the depth of a shallow circular arc of radius $d$ and width $\lambda$.

## Rms roughness before onset

For $a\ll1$, let $\tau=d/R\le1$. Equation (2) becomes

$$kX=\theta-\tau\sin\theta,\qquad
y=\frac{Z+d}{A}=\cos\theta+\frac{\tau}{2}\sin^2\theta .$$

An average over $x$ carries the weight $1-\tau\cos\theta$. The needed angular averages are $\langle\cos^2\theta\rangle=\langle\sin^2\theta\rangle=1/2$, $\langle\sin^2\theta\cos^2\theta\rangle=1/8$ and $\langle\sin^4\theta\rangle=3/8$; terms odd in $\cos\theta$ vanish. Thus

$$\bar y=-\frac{\tau}{2}+\frac{\tau}{4}=-\frac{\tau}{4},\qquad
\overline{y^2}=\frac12-\frac{\tau^2}{8}+\frac{3\tau^2}{32}=\frac12-\frac{\tau^2}{32},$$

$$\sigma^2=A^2(\overline{y^2}-\bar y^2)=\frac{A^2}{2}\left(1-\frac{3\tau^2}{16}\right).$$

In this regime the rms roughness $\sigma$ falls from the start, reaching $\sqrt{13/16}=0.901$ of its initial value at onset, while $P$ has not changed. On such gentle slopes, a process monitored by rms roughness will not show the plateau seen in $P$. On steep profiles the fall of $\sigma$ before onset is much weaker.

## Worked example

Take $A=2$ nm, $\lambda=20$ nm and $g=0.06$ nm per cycle. Then

$$k=\frac{2\pi}{20}=0.3142\ \text{nm}^{-1},\quad a=0.6283,\quad
R=\frac{1}{2(0.3142)^2}=5.07\ \text{nm}.$$

Onset lies at $5.066/0.06=84.4$ cycles, so the first whole cycle that leaves a corner is the 85th.

At cycle 200, $d=12$ nm and $kd=3.770$. Equation (4) gives $\theta=1.918$, for which $a\sin\theta=0.591$ and $\cos\theta=-0.340$. Equation (5) then reads

$$kP=0.6283(0.660)+\frac{1.918(0.591)}{1+1.162}=0.939,\qquad P=2.99\ \text{nm}.$$

The side angle is $\arctan0.591=30.6^\circ$. The sharpest corner, with a side angle of $32.1^\circ$, occurs earlier, near cycle 157.

At cycle 120 the side angle is already $29.4^\circ$, yet $P$ has fallen only from 4.00 to 3.82 nm. The near-onset laws give this order of events but are already out of range here: the quadratic law gives a loss of 0.24 nm instead of 0.18 nm, and a side slope growing purely as $\sqrt{d-R}$ would give $34^\circ$, above the largest possible angle. Halving $P$ takes 20.5 nm of removal, or 342 cycles. The cost is high because the first 5.07 nm bring no gain and (6) then limits the gain to $\sqrt{1+a^2}-1=0.18$ nm per nm removed. At cycle 400, $\lambda^2/(8d)=2.08$ nm is 19% above the full result of 1.75 nm; the version with $d+R$ in (7) gives 1.72 nm. The rms roughness at cycle 84 is 0.919 of its initial value, a fall of 8%, against 10% at onset in the small-slope limit.

## Implementation

For $d\le R$, return $2A$. Otherwise solve (4) by bisection on $0<\theta<\pi$ and insert $\theta$ in (5). For an arbitrary profile, apply (1) on a grid with radius $g$ at each cycle. A grid of spacing $\delta$ misses the minimum by at most about $\delta^2/(8g\cos^3\varphi)$ per cycle, where $\varphi$ is the surface angle, because the curvature of the bracket is close to $1/(g\cos^3\varphi)$. These errors are positive and can accumulate. With $\delta=0.001$ nm, the largest difference from (5) over 400 simulated cycles was 0.001 nm. The remaining values are in the numerical output.

## Real films and limits of use

The etch per cycle is a rough value for thermal etching of TiO$_2$ by halide vapours; the temperature, set to 443 K (170 °C), and the surface profile are chosen. The film is taken as amorphous because crystal anisotropy can move the onset strongly. Let the normal rate be $V(\varphi)=1+\epsilon\cos4\varphi$. The surface obeys $h_t+F(h_x)=0$ with $F(p)=V(\arctan p)\sqrt{1+p^2}$, and its rays focus where $1+tF''(h')h''=0$. At the peak $F''(0)=V(0)+V''(0)=1-15\epsilon$, so the flat-surface depth at onset is $R(1+\epsilon)/(1-15\epsilon)$. For $\epsilon=0.01$ this is $1.188R$: a 1% anisotropy of this sign delays the onset by 19%, while $\epsilon=-0.01$ advances it to $0.861R$. A numerical scan for $\epsilon=0.01$ confirmed that the peak still focuses first. In plasma processes, directed ions can also break isotropy. If they produce the same vertical recession everywhere, the profile merely translates and $P$ stays fixed.

Other neglected effects have these estimated sizes:

- **Fixed volume per cycle.** If each cycle removes a fixed volume per surface area, a peak of radius $r$ recedes by about $g+g^2/(2r)$. Summing with $r=R-d$ down to $r=g$ gives an extra loss $(g/2)\ln(R/g)=0.13$ nm. This overestimates the loss up to onset, because the extra recession also blunts the peak and keeps $r$ well above $g$. The valley, in turn, recedes by only $g-g^2/(2r)$ with $r=R+d$, which lowers $P$ by a further $(g/2)\ln2=0.02$ nm up to onset. Integrating the curvature-dependent rate gives a total loss in $P$ of about 0.09 nm at $d=R$, so the plateau in $P$ is then only approximate.
- **Incomplete dose.** The valley floor receives 0.91 of the open-surface flux if re-emission is ignored. Let a dose of $q$ saturation constants remove a fraction $1-e^{-q}$ of the full depth per cycle. With $q=5$ on the open surface and the initial profile held fixed, the valley lags the open surface by 0.08 nm by the time $P$ is halved.
- **Atomic structure.** Blunting the sharpest corner over one 0.33 nm layer width lowers it by 0.10 nm. By the time $P$ is halved, random removal with Poisson statistics in independent atomic columns would add 2.6 nm of fine-scale rms noise, larger than the remaining $P$ of 2 nm, but only 0.08 nm after averaging over a 10 nm square. These figures leave out the effect of the noise on later cycles. By (3), fine-scale slopes make the surface recede faster on average, so averaging the noise away does not restore the result of (1). The model applies only if removal is much more even than in this random limit.
- **Surface energy.** With a rough 1 J/m$^2$, curvature adds 0.043 eV per TiO$_2$ unit at the initial peak, or $1.1\,k_BT$. The energy grows as the peak sharpens. It is neglected here on the assumption that saturation, rather than a reversible or thermally activated rate, fixes the depth per cycle.
- **Surface diffusion.** At 60 s per cycle, the small-slope decay law gives a 1% reduction of the initial sinusoid before $P$ is halved if the diffusivity is $3\times10^{-19}$ cm$^2$/s. At the slopes of this example, that is an order-of-magnitude estimate. For a rough prefactor of $10^{-3}$ cm$^2$/s this corresponds to a barrier of 1.4 eV. Corners contain much shorter wavelengths and relax far sooner, so this diffusivity and barrier do not keep them sharp. With the small-slope diffusion term acting together with the etch, the peak stays rounded to a radius of about 1 nm, and $P$ is already about 0.1 nm below $2A$ at $d=R$.

## Calculated quantities

```
amplitude A = 2.0 nm, wavelength = 20.0 nm
etch per cycle = 0.060 nm, temperature = 443 K
wavenumber k = 0.3142 1/nm, largest slope A k = 0.6283
onset recession 1/(A k^2) = 5.066 nm = 84.4 cycles
measured exponent of profile at onset = 1.333
sharpest corner at 9.40 nm = 157 cycles
side angle of sharpest corner = 32.1 deg
height halved at 20.51 nm = 341.8 cycles
first simulated cycle with height halved = 342
columns: cycle; recession, peak z, valley z, P derived,
  P simulated, rms simulated (all nm); theta (rad); side angle (deg)
   0   0.00    2.000   -2.000  4.000  4.000  1.414  0.000   0.0
  50   3.00   -1.000   -5.000  4.000  4.000  1.375  0.000   0.0
  84   5.04   -3.040   -7.040  4.000  4.000  1.299  0.000   0.0
 120   7.20   -5.384   -9.200  3.816  3.816  1.176  1.109  29.4
 200  12.00  -11.011  -14.000  2.989  2.989  0.892  1.918  30.6
 300  18.00  -17.778  -20.000  2.222  2.223  0.661  2.335  24.4
 400  24.00  -24.246  -26.000  1.754  1.754  0.522  2.537  19.7
largest height difference, 400 cycles = 9.8e-04 nm
largest dimensionless height error, direct test = 3.7e-10
rms at cycle 84 / initial rms = 0.919
small-slope rms ratio at onset = 0.901
late law wavelength^2/(8 d) at 400 cycles = 2.083 nm
neglected effects:
fixed volume per cycle, extra peak loss = 0.133 nm
valley flux / open flux = 0.910
valley lag at dose of 5 constants = 0.079 nm
TiO2 density (rough) = 3.8 g/cm3
volume per TiO2 = 0.0349 nm3, layer = 0.327 nm
atomic blunting of corner = 0.103 nm
random removal, independent columns = 2.59 nm
same, averaged over half-wavelength square = 0.085 nm
surface energy (rough) = 1.0 J/m2
curvature energy per TiO2 at initial peak = 0.0430 eV
curvature energy / thermal energy = 1.13
cycle time = 60 s, run to half height = 5.70 h
surface diffusivity for 1 percent decay = 2.7e-19 cm2/s
diffusion prefactor (rough) = 1e-03 cm2/s
barrier giving that diffusivity = 1.37 eV
rate anisotropy = 1 percent, fourfold
onset depth with anisotropy / without = 1.188
```
